**Short-range share of the Coulomb self-repulsion of a Gaussian orbital**

For an orbital proportional to \(e^{-r^2/2a^2}\), the short-range share of the self-repulsion \(U\) is \(F=1-\sqrt2x/\sqrt{1+2x^2}\), where \(x=\omega a\), \(a\) is the width and \(\omega\) the screening parameter. HSE exact exchange, with weight \(\alpha=1/4\), keeps \(\alpha F\). The program asserts the formula against a two-point radial quadrature for four widths and three screening parameters, and against analytic Gaussian integrals for the example. It also asserts the pair-distance density by random sampling, and the limits, inverse and sensitivity by quadrature. A full evaluation of the HSE06 exchange-correlation energy, less its semilocal part, must return the exchange energy \(-\alpha FU/2\); both values print as −0.4247 eV. For \(a=0.18\) nm the output gives \(F=0.532\) and a kept self-repulsion of 0.849 eV. Further lines show the effect of orbital shape, four atomic sites, host screening and the semilocal energy.

## Numerical verification

```python
# Result under test: for the orbital phi ~ exp(-r^2/(2 a^2)) the part of the
# Coulomb self-repulsion U carried by the short-range kernel erfc(omega s)/s is
#     F = 1 - sqrt(2) x / sqrt(1 + 2 x^2),   x = omega * a,
# and HSE exact exchange keeps alpha * F of U.
# a: orbital width, omega: screening parameter, s: distance between two points,
# alpha: weight of short-range exact exchange, U = (e^2/4 pi eps0) <1/s>.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfc
from pyscf import gto, dft
from pyscf.dft import libxc

BOHR = const.physical_constants["Bohr radius"][0] * 1e9          # nm
HARTREE = const.physical_constants["Hartree energy in eV"][0]    # eV
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9          # eV nm

gl_x, gl_w = np.polynomial.legendre.leggauss(200)
gl_x, gl_w = 0.5 * (gl_x + 1), 0.5 * gl_w


def fraction(x):
    """Derived short-range fraction."""
    return 1 - np.sqrt(2) * x / np.sqrt(1 + 2 * x * x)


def width_parameter(frac):
    """Derived inverse: x = omega a that gives a wanted fraction."""
    return (1 - frac) / np.sqrt(2 * frac * (2 - frac))


def gaussian_density(a):
    return lambda r: np.exp(-(r / a) ** 2) / (np.pi * a * a) ** 1.5


def repulsion(density, cutoff, omega=0.0):
    """<kernel> over two points of a spherical density, by quadrature over
    both radii; the angular average of the kernel is done analytically."""
    r = cutoff * gl_x[:, None]
    q = r * gl_x[None, :]                      # inner radius, q < r

    def primitive(s):                          # integral of erfc(omega s)
        return (s * erfc(omega * s)
                - np.exp(-(omega * s) ** 2) / (omega * np.sqrt(np.pi)))
    shell = 2 * q if omega == 0 else primitive(r + q) - primitive(r - q)
    value = (4 * np.pi) ** 2 * r * q * density(r) * density(q) * shell / 2
    return 2 * np.sum(value * cutoff * gl_w[:, None] * r * gl_w[None, :])


def direct_fraction(a, omega):
    n = gaussian_density(a)
    return repulsion(n, 8 * a, omega) / repulsion(n, 8 * a)


# HSE06 parameters as implemented in libxc
omega_au, long_range_weight, alpha = libxc.rsh_coeff("HSE06")
assert abs(long_range_weight) < 1e-12 and abs(alpha - 0.25) < 1e-12
omega = omega_au / BOHR                        # 1/nm

# Formula against two-point quadrature, over widths and screening parameters
widths = [0.08, 0.18, 0.5, 2.0]                # nm
omegas = [1.0, omega, 4.0]                     # 1/nm
for w in widths:
    bare = repulsion(gaussian_density(w), 8 * w)
    assert abs(bare * w / np.sqrt(2 / np.pi) - 1) < 1e-8
    for om in omegas:
        assert abs(direct_fraction(w, om) - fraction(om * w)) < 1e-7

# Pair-distance density against random pairs (four standard errors)
rng = np.random.default_rng(1)
n_pairs = 400000
pairs = rng.normal(0, np.sqrt(0.5), (2, n_pairs, 3))
distance = np.linalg.norm(pairs[0] - pairs[1], axis=1)
for limit in (0.5, 1.0, 2.0):
    p = quad(lambda s: np.sqrt(2 / np.pi) * s**2 * np.exp(-s**2 / 2),
             0, limit)[0]
    error = np.sqrt(p * (1 - p) / n_pairs)
    assert abs(np.mean(distance < limit) - p) < 4 * error

# Limits, inverse and sensitivity, all against the quadrature
assert abs(direct_fraction(1, 0.01) - (1 - np.sqrt(2) * 0.01)) < 3e-6
assert abs(direct_fraction(1, 10.0) * 400 - (1 - 3 / 800)) < 1e-4
contact = np.pi / 100 * (2 * np.pi) ** -1.5    # (pi/omega^2) * int n^2
assert abs(repulsion(gaussian_density(1), 8, 10.0) / contact - 1) < 5e-3
for target in (0.2, 0.5, 0.8):
    root = brentq(lambda x: direct_fraction(1, x) - target, 0.01, 5)
    assert abs(root - width_parameter(target)) < 1e-6
assert abs(width_parameter(0.5) - 1 / np.sqrt(6)) < 1e-12


def direct_slope(x, h=1e-3):
    return (direct_fraction(1, x * np.exp(h))
            - direct_fraction(1, x * np.exp(-h))) / (2 * h)


for x in (0.2, 0.5, 1.5):
    derived = -np.sqrt(2) * x / (1 + 2 * x * x) ** 1.5
    assert abs(direct_slope(x) - derived) < 1e-5
peak_slope = direct_slope(0.5)
assert abs(peak_slope + 2 / (3 * np.sqrt(3))) < 1e-5
assert peak_slope < min(direct_slope(0.45), direct_slope(0.55))

# Worked example: rough size of a silicon-vacancy state in SiC
a = 0.18                                       # nm
x = omega * a
F = fraction(x)
U = COULOMB * np.sqrt(2 / np.pi) / a
kept = alpha * F * U


def make_molecule(points_nm, width_nm, ang_mom=0):
    exponent = 0.5 * (BOHR / width_nm) ** 2
    atoms = [["H", tuple(np.array(p) / BOHR)] for p in points_nm]
    return gto.M(atom=atoms, basis={"H": [[ang_mom, [exponent, 1.0]]]},
                 unit="Bohr", spin=len(atoms) % 2, verbose=0)


def orbital_integrals(mol, coeff):
    """Bare self-repulsion (eV), short-range fraction, rms radius (nm)."""
    c = np.array(coeff, float)
    c /= np.sqrt(c @ mol.intor("int1e_ovlp") @ c)

    def contract(eri):
        return np.einsum("ijkl,i,j,k,l", eri, c, c, c, c)
    full = contract(mol.intor("int2e"))
    with mol.with_range_coulomb(omega_au):
        long_range = contract(mol.intor("int2e"))
    rms = np.sqrt(c @ mol.intor("int1e_r2") @ c) * BOHR
    return full * HARTREE, 1 - long_range / full, rms


centre = [[0.0, 0.0, 0.0]]
mol_s = make_molecule(centre, a)
U_int, F_int, rms = orbital_integrals(mol_s, [1])
assert abs(U_int / U - 1) < 1e-6 and abs(F_int - F) < 1e-7
assert abs(rms - np.sqrt(1.5) * a) < 1e-7

# Semilocal energy of the one-electron density at occupation f
r_au = 9 * a / BOHR * gl_x
w_au = 9 * a / BOHR * gl_w * 4 * np.pi * r_au**2
n_au = gaussian_density(a / BOHR)(r_au)
assert abs(np.sum(w_au * n_au) - 1) < 1e-10


def semilocal(xc, f):
    up = np.zeros((4, r_au.size))
    up[0] = f * n_au
    up[1] = -2 * r_au / (a / BOHR) ** 2 * f * n_au
    exc = libxc.eval_xc(xc, (up, np.zeros_like(up)), spin=1)[0]
    return np.sum(w_au * f * n_au * exc) * HARTREE


def self_energy(xc, exact_part, f):
    return 0.5 * f * f * U * (1 - exact_part) + semilocal(xc, f)


# Complete HSE06 evaluation must contain exact exchange -alpha F U / 2
ks = dft.UKS(mol_s)
ks.xc = "HSE06"
ks.grids.level = 5
veff = ks.get_veff(mol_s, np.array([[[1.0]], [[0.0]]]))
exact_exchange = float(np.real(veff.exc)) * HARTREE - semilocal("HSE06", 1)
assert abs(exact_exchange + kept / 2) < 3e-3   # eV, three-dimensional grid

residual, bow = {}, {}
for name, xc, part in (("PBE", "PBE,PBE", 0.0), ("HSE06", "HSE06", alpha * F)):
    residual[name] = self_energy(xc, part, 1.0)
    bow[name] = self_energy(xc, part, 0.5) - 0.5 * residual[name]
assert bow["PBE"] < bow["HSE06"] < 0           # HSE06 is closer to linear

# Other shapes with the same rms radius
b = a / np.sqrt(2)                             # density ~ exp(-2 r / b)


def exponential_density(r):
    return np.exp(-2 * r / b) / (np.pi * b**3)


U_exp = repulsion(exponential_density, 20 * b)
F_exp = repulsion(exponential_density, 20 * b, omega) / U_exp
assert abs(U_exp * b - 0.625) < 1e-6           # known hydrogenic value 5/8
mol_p = make_molecule(centre, a * np.sqrt(0.6), 1)
U_p, F_p, rms_p = orbital_integrals(mol_p, [0, 0, 1])
assert abs(rms_p - rms) < 1e-7

# Four dangling bonds around the vacancy, one t2 combination
site_width, site_distance = 0.08, 0.19         # nm
corners = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
mol_4 = make_molecule(corners * site_distance / np.sqrt(3), site_width)
U_4, F_4, rms_4 = orbital_integrals(mol_4, [1, 1, -1, -1])
a_4 = rms_4 * np.sqrt(2 / 3)
F_4_formula = fraction(omega * a_4)
assert abs(F_4 - F_4_formula) < 0.08
assert max(abs(F_exp - F), abs(F_p - F)) < 0.08

epsilon = 6.5                                  # rough optical constant, SiC
a_match = width_parameter(1 / (epsilon * alpha)) / omega

print(f"HSE06 omega = {omega_au:.3f} 1/bohr = {omega:.4f} 1/nm")
print(f"HSE06 exact-exchange weight alpha = {alpha:.2f}")
print(f"Coulomb constant e^2/(4 pi eps0) = {COULOMB:.5f} eV nm")
print(f"Width a = {a:.2f} nm, rms radius = {rms:.4f} nm")
print(f"x = omega a = {x:.4f}")
print(f"Bare self-repulsion U = {U:.3f} eV")
print(f"Short-range fraction F, formula = {F:.4f}")
print(f"Short-range fraction F, quadrature = {direct_fraction(a, omega):.4f}")
print(f"Short-range self-repulsion F U = {F * U:.3f} eV")
print(f"Kept fraction alpha F = {alpha * F:.4f}")
print(f"Kept self-repulsion alpha F U = {kept:.3f} eV")
print(f"Exact-exchange energy, formula = {-kept / 2:.4f} eV")
print(f"Exact-exchange energy, full HSE06 run = {exact_exchange:.4f} eV")
print(f"Width for F = 1/2 at HSE06 omega = {width_parameter(0.5)/omega:.4f} nm")
print(f"Steepest dF/dln(x), at x = 0.5: {peak_slope:.4f}")
print(f"dF/dln(x) at the example = {direct_slope(x):.4f}")
for w in widths:
    row = ", ".join(f"{fraction(om * w):.4f}" for om in omegas)
    print(f"a = {w:.2f} nm: F at omega = 1, {omega:.3f}, 4 1/nm: {row}")
for w in widths:
    u = COULOMB * np.sqrt(2 / np.pi) / w
    f = fraction(omega * w)
    print(f"a = {w:.2f} nm, HSE06: U = {u:.3f} eV, alpha F = {alpha*f:.4f},"
          f" alpha F U = {alpha*f*u:.4f} eV")
print(f"Wide limit 1/(4 x^2) at a = 2 nm: {1 / (4 * (2 * omega)**2):.4f}")
print(f"F with a 10 percent smaller / larger = "
      f"{fraction(0.9 * x):.4f} / {fraction(1.1 * x):.4f}")
print(f"Exponential orbital, same rms: U = {COULOMB * U_exp:.3f} eV,"
      f" F = {F_exp:.4f}")
print(f"p-type Gaussian, same rms: U = {U_p:.3f} eV, F = {F_p:.4f}")
print(f"Four-site inputs: site width {site_width:.2f} nm,"
      f" distance from centre {site_distance:.2f} nm")
print(f"Four-site t2 orbital: rms = {rms_4:.4f} nm, U = {U_4:.3f} eV,"
      f" F = {F_4:.4f}")
print(f"Four-site t2 orbital: alpha F U = {alpha * F_4 * U_4:.3f} eV")
print(f"Formula at that rms: a = {a_4:.4f} nm, F = {F_4_formula:.4f}")
print(f"Rough optical constant = {epsilon:.1f}, inverse = {1/epsilon:.4f}")
print(f"Uniformly screened U/eps = {U / epsilon:.3f} eV")
print(f"Width where alpha F = 1/eps: {a_match:.4f} nm")
for name in ("PBE", "HSE06"):
    print(f"{name}: one-electron self-interaction energy ="
          f" {residual[name]:.3f} eV")
    print(f"{name}: departure from linearity at half occupation ="
          f" {bow[name]:.3f} eV")
print("all assertions hold")
```

It prints:

```
HSE06 omega = 0.110 1/bohr = 2.0787 1/nm
HSE06 exact-exchange weight alpha = 0.25
Coulomb constant e^2/(4 pi eps0) = 1.43996 eV nm
Width a = 0.18 nm, rms radius = 0.2205 nm
x = omega a = 0.3742
Bare self-repulsion U = 6.383 eV
Short-range fraction F, formula = 0.5323
Short-range fraction F, quadrature = 0.5323
Short-range self-repulsion F U = 3.398 eV
Kept fraction alpha F = 0.1331
Kept self-repulsion alpha F U = 0.849 eV
Exact-exchange energy, formula = -0.4247 eV
Exact-exchange energy, full HSE06 run = -0.4247 eV
Width for F = 1/2 at HSE06 omega = 0.1964 nm
Steepest dF/dln(x), at x = 0.5: -0.3849
dF/dln(x) at the example = -0.3654
a = 0.08 nm: F at omega = 1, 2.079, 4 1/nm: 0.8876, 0.7711, 0.5877
a = 0.18 nm: F at omega = 1, 2.079, 4 1/nm: 0.7533, 0.5323, 0.2865
a = 0.50 nm: F at omega = 1, 2.079, 4 1/nm: 0.4226, 0.1732, 0.0572
a = 2.00 nm: F at omega = 1, 2.079, 4 1/nm: 0.0572, 0.0142, 0.0039
a = 0.08 nm, HSE06: U = 14.362 eV, alpha F = 0.1928, alpha F U = 2.7684 eV
a = 0.18 nm, HSE06: U = 6.383 eV, alpha F = 0.1331, alpha F U = 0.8494 eV
a = 0.50 nm, HSE06: U = 2.298 eV, alpha F = 0.0433, alpha F U = 0.0995 eV
a = 2.00 nm, HSE06: U = 0.574 eV, alpha F = 0.0035, alpha F U = 0.0020 eV
Wide limit 1/(4 x^2) at a = 2 nm: 0.0145
F with a 10 percent smaller / larger = 0.5700 / 0.4969
Exponential orbital, same rms: U = 7.071 eV, F = 0.5760
p-type Gaussian, same rms: U = 6.730 eV, F = 0.5564
Four-site inputs: site width 0.08 nm, distance from centre 0.19 nm
Four-site t2 orbital: rms = 0.2151 nm, U = 7.074 eV, F = 0.5767
Four-site t2 orbital: alpha F U = 1.020 eV
Formula at that rms: a = 0.1756 nm, F = 0.5412
Rough optical constant = 6.5, inverse = 0.1538
Uniformly screened U/eps = 0.982 eV
Width where alpha F = 1/eps: 0.1417 nm
PBE: one-electron self-interaction energy = -0.058 eV
PBE: departure from linearity at half occupation = -0.502 eV
HSE06: one-electron self-interaction energy = -0.077 eV
HSE06: departure from linearity at half occupation = -0.457 eV
all assertions hold
```
